# Why the label 8H does not fix the stacking order

**Q:** I have a silicon carbide crystal labelled 8H. Eight layers per repeat, hexagonal: that tells me where every atom sits. I could look up its band gap, polarization and diffraction pattern from the label alone.

**A:** Write down the eight layers for me, in order.

**Q:** ABCABACB, then A again.

**A:** Which part of the label told you that, rather than ABCBCBAB?

**Q:** I assumed your second string would break a rule. Either it isn't a proper stacking, or its true repeat is shorter, or it isn't hexagonal.

**A:** Then let us test it against each rule. The building block is a bilayer: a silicon sheet and a carbon sheet, joined by vertical Si–C bonds. Take in-plane lattice vectors of length $a$ at 120°. In each bilayer the vertical pairs stand on one of three sites, with fractional coordinates

$$A=(0,0),\qquad B=(\tfrac13,\tfrac23),\qquad C=(\tfrac23,\tfrac13).$$

I code these as $x=0,1,2$ and calculate with $x$ modulo 3. Bilayer $n$ has its silicon at height $nd$ and its carbon at $nd+\tfrac34d$, where $d$ is the bilayer spacing. All spacings are taken equal for now.

Successive bilayers must occupy different sites. If they did not, the next silicon would sit directly above a carbon at a distance of only $d/4$, instead of the bond length $3d/4$. So each step is

$$s_n=x_{n+1}-x_n\equiv\pm1 \pmod 3 .$$

**Q:** For mine, the codes are 0, 1, 2, 0, 1, 0, 2, 1, and back to 0. The steps are $++++----$.

**A:** For the other, the codes are 0, 1, 2, 1, 2, 1, 0, 1, and back to 0. The steps are $++-+--+-$. Every step is allowed, and each string returns to its starting site after eight bilayers.

The lengths of the runs of equal sign form the Zhdanov symbol. Yours is (44) and the other is (211211). I will use these as names; the numerical output calls them P and Q respectively.

**Q:** Could (211211) secretly repeat sooner, perhaps with a sideways shift?

**A:** Suppose a translation by $k$ bilayers, with $1\le k\le7$ and any sideways shift, maps the crystal onto itself. A shift adds the same constant to every $x_n$, so it cancels in the differences, and $s_{n+k}=s_n$. The steps also repeat after 8, so they repeat after the greatest common divisor of $k$ and 8, which is 1, 2 or 4. In each case they would repeat after 4. But both step lists obey

$$s_{n+4}=-s_n ,$$

as you can read off directly. That is a contradiction, so no such $k$ exists. With $k=0$, a sideways shift that is not a lattice vector changes every site letter, so it is excluded too. Both cells are primitive, with $c=8d$. The argument also rules out a rhombohedral lattice, which would need a shorter translation with a sideways part.

**Q:** That gives a hexagonal lattice. But some people write T when the lattice is hexagonal and the atoms have only threefold symmetry. Perhaps (211211) should be called 8T.

**A:** Under that stricter convention we need a sixfold operation. Use the sign relation again:

$$x_{n+5}+x_{n+1}=(x_{n+4}+s_{n+4})+(x_n+s_n)=x_{n+4}+x_n .$$

Thus $x_{n+4}+x_n$ is a constant. From $n=0$ it is $1+0=1$ for (44) and $2+0=2$ for (211211).

Now rotate by 60° about an $A$ site. Fractional coordinates go as $(X,Y)\to(X-Y,X)$, so $B$ goes to $(-\tfrac13,\tfrac13)$, which is $C$ up to a lattice vector. Likewise $C$ goes to $B$. The rotation therefore reverses the site code, $x\to-x$. About an axis through site $p$ it gives $x\to2p-x$. Choose $2p$ equal to the constant above, modulo 3:

- for (44), $p=2$, since $4\equiv1$;
- for (211211), $p=1$.

The rotation then turns $x_n$ into $x_{n+4}$. Combined with a lift of $4d=c/2$, it maps the crystal onto itself. This is a $6_3$ screw axis, and both structures have it.

**Q:** Then do they at least have different space groups?

**A:** No. The vertical mirror $(X,Y)\to(-Y,-X)$ sends $B$ to $(-\tfrac23,-\tfrac13)$, which is again $B$ up to a lattice vector. It preserves $C$ in the same way, so it is a symmetry of any such stacking. Its normal lies along a shortest in-plane lattice vector. Nothing can turn the crystal upside down, because every vertical bond runs from silicon up to carbon. The space group is $P6_3mc$ for both.

**Q:** Same cell, same composition, same space group. Then perhaps they are one crystal described twice. I could move the origin, rename the sites, or read the sequence downwards.

**A:** To exclude all of that at once, find a quantity that no rigid motion or mirror can change. Distances between atoms are such quantities.

Call bilayer $n$ an h bilayer if its two neighbours occupy the same site. Since

$$x_{n+1}-x_{n-1}=s_n+s_{n-1},$$

this happens precisely when the two steps have opposite signs. The number of h bilayers is therefore the number of sign changes around the repeat, which equals the number of runs. It is 2 for (44) and 6 for (211211).

Around an h bilayer, the silicon atoms below and above stand directly over one another at distance $2d$.

**Q:** Could another pair of silicon atoms happen to have that same distance?

**A:** Check by vertical separation, with the rough silicon carbide values $a=0.308$ nm and $d=0.252$ nm. They give $d^2/a^2\approx0.669$.

- Same bilayer: the squared lateral distance would have to be $4d^2\approx2.68a^2$. The available values are $a^2$, $3a^2$ and larger.
- Adjacent bilayers: it would have to be $3d^2\approx2.01a^2$. The available values are $a^2/3$, $4a^2/3$, $7a^2/3$ and larger.
- Two bilayers apart: the lateral distance must be zero, which is the h case.
- Three or more apart: the height difference alone exceeds $2d$.

So the distance $2d=0.504$ nm counts h bilayers and nothing else. Each h bilayer gives one neighbour to a silicon atom below it and one to the atom above it. Averaged over the eight silicon atoms in the cell, the number of such neighbours is

$$\frac{2\times2}{8}=0.5\quad\text{for (44)},\qquad \frac{2\times6}{8}=1.5\quad\text{for (211211)} .$$

No change of origin, orientation or handedness can turn 0.5 into 1.5. The crystals are different, and both are 8H.

**Q:** Is that pair a curiosity, or are there more?

**A:** Let $p_+$ be the number of plus steps. The repeat closes if

$$p_+-(8-p_+)=2(p_+-4)\equiv0\pmod3,$$

so $p_+$ is 1, 4 or 7. The values 1 and 7 differ by exchanging the names $B$ and $C$, and give one class, (71). For $p_+=4$, sort by the number of runs:

- Two runs give (44).
- Four runs split each 4 into two parts. Up to rotation of the list and exchange of signs, this gives (3311), (3212) and (2222). The last repeats after four bilayers, so it is 4H.
- Six runs split each 4 into 2, 1 and 1. The two long runs are either next to each other, (221111), or opposite, (211211).
- Eight runs of length one give 2H.

That leaves six 8H classes. Each run list read backwards is the same list up to rotation, so reversing the sequence does not merge any of them.

A sixfold operation reverses every step, so it needs $s_{n+k}=-s_n$ for its lift $k$. Applying it twice gives a repeat after $2k$, which must be a multiple of 8; hence $k=4$, apart from whole repeats. Only (44) and (211211) satisfy this. The stricter naming therefore still leaves two structures under one label.

**Q:** So why has the label served me well for 4H?

**A:** Because there the count is one. The same enumeration gives one stacking each for 2H, 4H and 5H, two for 6H, three for 7H and six for 8H. These counts call every stacking with a hexagonal lattice H, and the ambiguity then starts at 6H, with (33) and (2211). Under the stricter naming (2211) has no sixfold axis, (33) is the only 6H, and the ambiguity starts at 8H. For 4H the label, together with the bilayer rule, is enough. For 8H you need extra information, even if habit supplies it: the name 8H-SiC is normally understood to mean (44).

**Q:** My crystal was checked by X-rays. A symmetric scan along the $c$ axis matched 8H. Doesn't that settle the sequence?

**A:** Work out what the scan sees. For reflection $hk.l$, add the waves scattered by all atoms. The lateral phase of site $x_n$, in units of $2\pi$, is

$$\frac{h x_n}{3}+\frac{2k x_n}{3}=\frac{(h-k)x_n}{3}+k x_n ,$$

and the integer $kx_n$ has no effect. Every bilayer contains the same vertical pair, so its contribution factors out:

$$F=D_l\,S,\qquad D_l=f_{\rm Si}+f_{\rm C}\,e^{2\pi i\,3l/32},$$

$$S=\sum_{n=0}^{7}\exp\left\{2\pi i\left[\frac{(h-k)x_n}{3}+\frac{ln}{8}\right]\right\}.$$

Here $f_{\rm Si}$ and $f_{\rm C}$ are the atomic form factors, and $3/32$ is the carbon height $\tfrac34d$ divided by $c=8d$. This is kinematic scattering: each wave scatters once.

Along the $c$ axis $h=k=0$, and the site codes vanish from $S$. What remains is a geometric sum, equal to 8 if $l$ is a multiple of 8 and zero otherwise. With an X-ray wavelength of 0.154 nm, the first peak is 00.8 at $2\theta=35.58^\circ$, with $|S|^2=64$ for both crystals.

**Q:** Then the scan didn't show me the number eight either?

**A:** Not in this model. It measured $d$. Unequal spacings could produce weak extra peaks, because the zero sum relies on equal spacing. To see the sequence, tilt to a row in which $h-k$ is not a multiple of 3, such as 10.l.

**Q:** Show me that the two sequences differ there. They have the same cell, so the spots must fall in the same places.

**A:** In this model they do; the intensities differ. Put the lateral origin on the screw axis by defining $u_n=x_n-p$. This multiplies $S$ by a phase factor and leaves $|S|^2$ unchanged. From $x_{n+4}=2p-x_n$ follows $u_{n+4}=-u_n$. Let $\omega=e^{2\pi i/3}$ and $q=e^{i\pi l/4}$, so that $q^4=(-1)^l$. Pairing bilayers $n$ and $n+4$ gives

$$S=\sum_{n=0}^{3}q^n\left[\omega^{u_n}+(-1)^l\omega^{-u_n}\right].$$

For even $l$ the bracket is $2\cos(2\pi u_n/3)$: 2 if $u_n=0$, and $-1$ otherwise. For odd $l$ it is $2i\sin(2\pi u_n/3)$: 0, $i\sqrt3$ or $-i\sqrt3$ for $u_n=0,1,2$.

For (44), subtracting $p=2$ from 0, 1, 2, 0 gives $u=1,2,0,1$. Therefore

$$|S|^2=\begin{cases}|-1-q+2q^2-q^3|^2 & l\ \text{even}\\ 3\,|1-q+q^3|^2 & l\ \text{odd.}\end{cases}$$

For (211211), subtracting $p=1$ from 0, 1, 2, 1 gives $u=2,0,1,0$. Therefore

$$|S|^2=\begin{cases}|-1+2q-q^2+2q^3|^2 & l\ \text{even}\\ 3\,|1-q^2|^2 & l\ \text{odd.}\end{cases}$$

**Q:** Where is the clearest difference?

**A:** Take $l=2$, where $q=i$, $q^2=-1$ and $q^3=-i$:

$$(44):\quad |-1-i-2+i|^2=|-3|^2=9,$$
$$(211211):\quad |-1+2i+1-2i|^2=0 .$$

The 10.2 reflection, at $2\theta=34.75^\circ$, is present in one crystal and absent in the other. At $l=4$, $q=-1$ and the sums are $3$ and $-6$, so the intensities are 9 and 36. At $l=0$ they are 1 and 4.

For odd $l$, $q^2=\pm i$ and $|1-q^2|^2=2$, so (211211) has the value 6 throughout. For (44), $q-q^3$ equals $\sqrt2$ at $l=1$ and $-\sqrt2$ at $l=3$, giving

$$3(1-\sqrt2)^2=0.515,\qquad 3(1+\sqrt2)^2=17.485 .$$

Replacing $l$ by $8-l$ replaces $q$ by its complex conjugate and leaves $|S|^2$ unchanged. The full row is:

| $l$ | (44) | (211211) |
|---|---|---|
| 0 | 1 | 4 |
| 1, 7 | 0.515 | 6 |
| 2, 6 | 9 | 0 |
| 3, 5 | 17.485 | 6 |
| 4 | 9 | 36 |

Counting paired entries twice, each column sums to 64. The stacking redistributes a fixed total along the row.

**Q:** Can I compare those columns directly with detector counts?

**A:** Across a line of the table, yes, as a ratio: at the same $l$ both crystals have the same $D_l$ and the same angle, so those factors cancel for equal scattering volumes, as long as the scattering is kinematic. Down a column you must first include $|D_l|^2$ and the angular factors. The zero at 10.2 needs no such correction.

One caution: I have shown that the row separates these two crystals, not that it singles out one of all six. For an unknown specimen, compute the row for every candidate.

**Q:** A real crystal has unequal spacings and faults. Does the zero survive?

**A:** Not as a strict zero, so its size matters. First displace every atom along $c$ by $+0.5$ or $-0.5$ pm, an assumed size, and take the worst pattern of signs. With electron numbers 14 and 6 as form factors, 10.2 of (211211) rises from 0 to 0.0005. The same reflection of (44) changes by at most 0.098 from its value of 9, about 1%.

Faults can add far more intensity around the 10.2 zero. Suppose each step is reversed independently with probability $\alpha$. The mean phase factor of a plus step becomes

$$g=(1-\alpha)\omega+\alpha\omega^{-1},$$

and that of a minus step is $g^*$. Its squared modulus is

$$|g|^2=(1-\alpha)^2+\alpha^2+2\alpha(1-\alpha)\cos\frac{4\pi}{3}=1-3\alpha+3\alpha^2 .$$

Both crystals have four plus and four minus steps, so the correlation across one cell is

$$G=g^4(g^*)^4=(1-3\alpha+3\alpha^2)^4 .$$

Over $m$ cells it is $G^{|m|}$. Write $G=e^{-\kappa}$. For small $\kappa$, summing $G^{|m|}e^{2\pi i m\,\delta l}$ over all $m$ gives a peak proportional to $1/[\kappa^2+(2\pi\,\delta l)^2]$, where $\delta l$ is the distance from its centre. It falls to half at $\delta l=\kappa/2\pi$, so its full width is $\kappa/\pi$.

**Q:** And with a number?

**A:** For $\alpha=0.01$, $G=0.8864$ and the width is 0.038 in $l$, against a spacing of 1 between reflections. The peaks stay well separated. Integrated from $l-\tfrac12$ to $l+\tfrac12$, with $D_l$ held fixed, the 10.2 intensity is 8.81 for (44) and 0.19 for (211211). The absence has become a ratio of about 45. Even so, the 0.19 is not a weak peak: it is smooth diffuse intensity spread over the whole interval, while (44) has a sharp peak at 10.2. Random stacks generated with the same $\alpha$ agree with the integrated values for all eight reflections of both crystals to within 0.3, the allowance for sampling noise. That check supports the row as a whole, but it is too coarse to confirm the small value 0.19, which rests on the calculation.

**Q:** At what point would the distinction disappear?

**A:** At $\alpha=\tfrac12$ a plus step and a minus step have the same mean factor, $(\omega+\omega^{-1})/2=-\tfrac12$. The original sequence has then been erased, and both crystals give the same diffuse pattern. A mixed specimen is a different failure: separate domains of the two types add their intensities, and a weak but sharp 10.2 peak may reflect a small amount of (44), of another 8H class, or of 4H, whose 10.1 reflection falls at the same place, whereas a low density of these random faults in (211211) leaves only a smooth background there.

**Q:** How close is all this to a real silicon carbide specimen?

**A:** The lattice values are rough but typical of silicon carbide, and the wavelength is close to that of a copper tube. Both crystals were given the same $a$ and $d$; in real polytypes $d$ grows slightly with the fraction of h bilayers, by a few tenths of a percent from 3C to 2H, so the cells and peak positions of the two crystals would differ a little. One fault per hundred bilayers is a deliberately heavy load for device-grade material. Power devices are mostly made on 4H, where the label is not ambiguous; the problem arises for longer repeats. Real specimens break the assumption of perfect order, and at this fault density that raises the integrated intensity around 10.2 of (211211) from 0 to 0.19.

I sized two other neglected effects on the 10.4 reflection. Thermal motion of 6 pm rms along the scattering vector reduces 10.4 by 2.5%, equally in both crystals if their motions are equal. Repeated scattering within the strong 10.4 reflection of (211211) reduces it by an estimated 0.9% over a coherent path of 1 µm, with electron numbers as form factors and no absorption. The loss grows quickly with path: the same estimate gives about 18% at 5 µm and 44% at 10 µm, where the 4:1 ratio of the two crystals at 10.4 falls to about 2.7:1. A good single crystal can be coherent over such lengths, so the ratios in the table apply directly only to thin, imperfect or powdered specimens. Scattering through two different reflections could also send some intensity into 10.2. I have not sized that, so a faint 10.2 peak should be checked while rotating the crystal about the scattering vector.

**Q:** And the band gap I wanted to look up under 8H?

**A:** It belongs to a sequence. The electrons in (44) and (211211) move in different arrangements of atoms, and no symmetry makes their gaps or polarizations equal. I have not calculated either, so I cannot tell you how far apart they are. Before using a tabulated value, find out which stacking it was obtained for.

**Q:** Then my specification should read "8H, Zhdanov (44)", and the evidence should include a 10.l row.

**A:** Yes, provided the measured row supports (44). The letter sequence ABCABACB would serve equally well.

## Table of computed values

```
a = 0.308 nm, d = 0.252 nm, c = 2.016 nm, wavelength = 0.154 nm
number of distinct NH stackings: 2H: 1, 3H: 0, 4H: 1, 5H: 1, 6H: 2, 7H: 3, 8H: 6
Zhdanov symbols of 6H: [(3, 3), (2, 2, 1, 1)]
all 8H classes: letters, Zhdanov, h bilayers of 8, 6_3 axis
  ABABCABC 71 2 no
  ABACBABC 44 2 yes
  ABABCBAC 3212 4 no
  ABABACBC 3311 4 no
  ABABABAC 221111 6 no
  ABABACAC 211211 6 yes
P = ABCABACB, Zhdanov 44, h fraction 25 %, Si neighbours at 2d per Si: 0.50
Q = ABCBCBAB, Zhdanov 211211, h fraction 75 %, Si neighbours at 2d per Si: 1.50
distance 2d = 0.504 nm
00.8: 2theta = 35.58 deg, |S|^2 P = 64.00, Q = 64.00
10.l row: l, 2theta (deg), |S|^2 of P, |S|^2 of Q (dimensionless)
  0  33.56  1.000  4.000
  1  33.86  0.515  6.000
  2  34.75  9.000  0.000
  3  36.19  17.485  6.000
  4  38.13  9.000  36.000
  5  40.50  17.485  6.000
  6  43.26  9.000  0.000
  7  46.34  0.515  6.000
sum over l = 0..7: P 64.00, Q 64.00
axial displacement 0.5 pm, largest change of |S|^2:
  10.2: P 0.0979, Q 0.0005
  10.4: P 0.3754, Q 0.7079
fault probability per step = 0.010, G per cell = 0.8864
fault width (FWHM) in l = 0.0384
integrated 10.l intensity with faults: l, P, Q
  0  1.067  3.934
  1  0.617  5.899
  2  8.806  0.194
  3  17.304  6.137
  4  9.478  35.606
  5  17.304  6.137
  6  8.806  0.194
  7  0.617  5.899
thermal factor of 10.4 at 6 pm rms = 0.9748
10.4 of Q: |F| = 63.8 electrons, cell volume = 0.1656 nm^3
extinction factor over 1.0 um path = 0.9908
```
